## Appendix: Limits and scaling of the Lacher isotherm for a LaNi₅–H lattice gas

### 1. Model and conventions

Hydrogen in LaNi₅ is represented by an effective lattice gas. The host offers one set of equivalent sites, each holding at most one H atom, and $t$ is the occupied fraction, $0<t<1$. Four premises define the model:

- the occupations of different sites are statistically independent (mean field);
- the interaction enthalpy per mole of sites is $wt^2/2$, so that $w<0$ means attraction;
- the free energy of the solid does not depend on the gas pressure;
- the gas is ideal H₂ at pressure $p$.

The enthalpy $h$ and the non-configurational entropy $s$ are counted per mole of H atoms. They refer to the transfer of H from ½ H₂ at the standard pressure $p_0$ into an otherwise empty lattice. All three parameters $h$, $w$ and $s$ are taken as independent of temperature and composition.

Relative to the empty host and ½ H₂ at $p_0$, the free energy per mole of sites is

$$G(t)=t(h-Ts)+\tfrac12 wt^2+RT\,[\,t\ln t+(1-t)\ln(1-t)\,].$$

Equilibrium with the gas requires $dG/dt=\tfrac12RT\ln(p/p_0)$. Differentiation gives the Lacher isotherm

$$\frac12\ln\frac{p}{p_0}=\ln\frac{t}{1-t}+\frac{h+wt}{RT}-\frac sR .$$

The factor ½ on the left expresses the dissociation of one H₂ molecule into two dissolved atoms.

### 2. Dimensional analysis

The isotherm relates $t$ to seven quantities: $p$, $p_0$, $T$, $R$, $h$, $w$ and $s$. Their dimensions are built from pressure, molar energy and temperature, which leaves four groups: $p/p_0$, $h/RT$, $w/RT$ and $s/R$. Three of these enter through a single combination. With

$$x=\sqrt{\frac{p}{p_0}}\;e^{\,s/R-h/RT},\qquad a=-\frac{w}{RT},$$

the isotherm becomes

$$x=\frac{t}{1-t}\,e^{-at}.$$

Thus $t$ depends on two numbers, a reduced root pressure $x$ and a reduced attraction $a$. The parameters $h$ and $s$ rescale the pressure axis at a given temperature and leave the shape of the isotherm unchanged. A change of standard pressure from $p_0$ to $p_0'$ leaves $x$ unchanged if $s$ is replaced by $s+\tfrac12R\ln(p_0'/p_0)$.

A second reduction exposes the symmetry between atoms and vacancies. Let $p_{1/2}$ be the pressure that the isotherm assigns to $t=1/2$:

$$\frac12\ln\frac{p_{1/2}}{p_0}=\frac{h+w/2}{RT}-\frac sR .$$

With $m=2t-1$ and $y=\tfrac14\ln(p/p_{1/2})$, subtraction of the two equations gives

$$y=\operatorname{artanh}m-\frac{a}{4}\,m .$$

The right side is odd in $m$. Replacing $t$ by $1-t$ therefore replaces $p/p_{1/2}$ by its reciprocal.

### 3. Critical point and plateau

The slope of the reduced isotherm is

$$\frac{dy}{dm}=\frac1{1-m^2}-\frac a4 .$$

Its smallest value, $1-a/4$, lies at $m=0$. The isotherm is monotonic for $a\le4$ and has a falling section for $a>4$. The boundary $a=4$ is the critical point:

$$T_c=-\frac{w}{4R},\qquad t_c=\frac12,\qquad \ln\frac{p_c}{p_0}=\frac{2h}{RT_c}-4-\frac{2s}{R}.$$

A critical temperature exists for $w<0$. With $\tau=T/T_c$ the attraction group is $a=4/\tau$.

To locate coexistence below $T_c$, consider the grand potential at fixed $T$ and $p$. Divided by $RT$ and apart from a constant, it is $\varphi(m)-ym$, where

$$\varphi(m)=m\operatorname{artanh}m+\tfrac12\ln(1-m^2)-\frac{m^2}{2\tau}.$$

This function is even. Suppose $y>0$. Each state with $m>0$ then has a lower grand potential than its mirror state at $-m$, and at $m=0$ the slope is $-y<0$, so the minimum lies at $m>0$. There the derivative $\varphi'-y$ starts at $-y$, falls, then rises without bound, and so vanishes once. The minimum is unique. The case $y<0$ follows by symmetry.

Two phases consequently coexist at $y=0$ and at no other pressure. The plateau pressure is $p_{1/2}$, and the coexisting compositions $t_\alpha$ and $t_\beta=1-t_\alpha$ follow from the positive root of

$$m_b=\tanh\frac{m_b}{\tau},\qquad t_\alpha=\frac{1-m_b}{2}.$$

The enthalpy of transfer per mole of H between the gas and the two-phase mixture is the chord slope of $ht+wt^2/2$ between the two phases. This slope is $h+w(t_\alpha+t_\beta)/2=h+w/2$. It agrees with the van 't Hoff slope of the plateau, $d\ln p_{1/2}/d(1/T)=(2h+w)/R$. At fixed composition in a single phase the corresponding slope is $2(h+wt)/R$, which tends to $2h/R$ in the dilute limit.

### 4. Dilute and nearly full lattice

**Small $t$.** Expansion of the isotherm gives

$$x=t+(1-a)t^2+\left(1-a+\tfrac12a^2\right)t^3+\dots$$

Inversion of this series yields

$$t=x+(a-1)x^2+\left(1-3a+\tfrac32a^2\right)x^3+\dots$$

The first term is Sieverts' law,

$$t\simeq\sqrt{\frac p{p_0}}\;e^{\,s/R-h/RT}.$$

The second term contains two competing effects. Site blocking contributes $-x^2$ and attraction contributes $+ax^2$. They cancel at $a=1$, that is at $T=4T_c$, where the series becomes $t=x-x^3/2+\dots$. To leading order the uptake lies above the Sieverts line for $T<4T_c$ and below it for $T>4T_c$.

The leading relative correction reaches a chosen size $\delta$ at

$$x_\delta=\frac{\delta}{\lvert a-1\rvert},\qquad \frac{p_\delta}{p_{1/2}}=x_\delta^2\,e^{a}.$$

The second relation follows from $x=e^{-a/2}$ at $p=p_{1/2}$.

**Nearly full lattice.** The symmetry of Section 2 reads $x(t)\,x(1-t)=e^{-a}$. The vacancy fraction $u=1-t$ therefore obeys the same series with $x$ replaced by $z=e^{-a}/x$:

$$u=z+(a-1)z^2+\dots,\qquad z=\sqrt{\frac{p_0}{p}}\;e^{(h+w)/RT-s/R}.$$

Vacancies disappear as $p^{-1/2}$. The energy that controls them is $h+w$, the partial enthalpy at full occupation, whereas $h$ controls the dilute limit.

### 5. Strength and sign of the interaction

**Weak interaction, $\lvert a\rvert\ll1$.** At $a=0$ the isotherm is the dissociative Langmuir form $\theta=x/(1+x)$. Since $d\theta/d\ln x=\theta(1-\theta)$, a small shift $at$ of $\ln x$ gives

$$t=\theta+a\,\theta^2(1-\theta)+O(a^2).$$

The first-order correction is largest in magnitude at $\theta=2/3$, where it equals $4a/27$.

**Strong attraction, $a\gg4$.** On the plateau $x=e^{-a/2}$, so the solubility limit of the dilute phase is

$$t_\alpha=e^{-a/2}+(a-1)e^{-a}+\dots$$

The relative correction to Sieverts' law at the phase boundary is $(a-1)e^{-a/2}$ to leading order. Its derivative with respect to $a$ is $\tfrac12(3-a)e^{-a/2}$, which is negative throughout the two-phase range $a>4$. Cooling therefore reduces this correction at the boundary, although at fixed $x$ the coefficient $a-1$ grows.

**Strong repulsion, $b=w/RT\gg1$.** The isotherm is now $\ln x=\ln[t/(1-t)]+bt$. At fixed $\lambda=(\ln x)/b$ with $0<\lambda<1$, one iteration gives

$$t=\lambda-\frac1b\ln\frac{\lambda}{1-\lambda}+O(b^{-2}).$$

The uptake then grows linearly with $\ln p$, with leading slope $1/(2b)$. The Sieverts correction is $-(1+b)x^2$, so the dilute law gives way at $x$ of order $1/(1+b)$.

### 6. Neighbourhood of the critical point

**Phase boundary.** Put $\varepsilon=1-\tau>0$. Expansion of $\operatorname{artanh}m_b=m_b/\tau$ gives

$$\frac{m_b^2}{3}+\frac{m_b^4}{5}+\dots=\varepsilon+\varepsilon^2+\dots,$$

and hence

$$m_b=\sqrt{3\varepsilon}\left(1-\tfrac25\varepsilon+\dots\right).$$

The width of the plateau, $t_\beta-t_\alpha=m_b$, closes as the square root of the distance to $T_c$.

**Critical isotherm.** At $\tau=1$ the isotherm is $y=m^3/3+m^5/5+\dots$. With $q=(3y)^{1/3}$,

$$m=q\left(1-\tfrac15q^2+\dots\right),\qquad q=\left(\tfrac34\ln\frac p{p_c}\right)^{1/3}.$$

**Above $T_c$.** The response at half filling is

$$\left.\frac{dt}{d\ln p}\right|_{t=1/2}=\frac{\tau}{8(\tau-1)} .$$

It diverges at $T_c$ and tends to the Langmuir value $1/8$ for $\tau\to\infty$. The linear term $(1-1/\tau)m$ of the isotherm equals the cubic term $m^3/3$ at

$$m_\times=\sqrt{3(1-1/\tau)} .$$

For $\tau$ close to 1 the response is linear for $\lvert m\rvert\ll m_\times$ and follows the cubic law for $m_\times\ll\lvert m\rvert\ll1$.

**Limits of metastability.** A uniform state loses local stability where $dy/dm=0$, that is at $m_s=\sqrt{1-\tau}$ and its mirror value. On loading, the dilute state reaches this limit at $t_s=(1-m_s)/2$ and at the pressure

$$\ln\frac{p_s}{p_{1/2}}=4\left(\frac{m_s}{\tau}-\operatorname{artanh}m_s\right).$$

On unloading, the logarithm has the opposite sign. The loading value behaves as $\tfrac83\varepsilon^{3/2}$ near $T_c$ and as $4/\tau-2-2\ln(4/\tau)$ for $\tau\to0$. In the latter limit $t_s\simeq\tau/4$ decreases algebraically, while $t_\alpha\simeq e^{-2/\tau}$ decreases exponentially.

### 7. Temperature at fixed pressure

For $T\to\infty$ the energies drop out and $x\to x_\infty=\sqrt{p/p_0}\,e^{s/R}$. With $\theta_\infty=x_\infty/(1+x_\infty)$ the leading correction is

$$t=\theta_\infty-\theta_\infty(1-\theta_\infty)\frac{h+w\theta_\infty}{RT}+\dots$$

This is the formal limit of the model with constant $h$, $w$ and $s$.

For $T\to0$ the sign of $h+w/2$ decides the outcome when $w<0$. If it is negative, $p_{1/2}$ tends to zero and the lattice fills at any fixed pressure. If it is positive, the lattice empties. For negative $h+w/2$ and negative $s$, $p_{1/2}$ passes through $p_0$ at

$$T_0=\frac{h+w/2}{s}.$$

### 8. Numbers for the model

The following values are assumed parameters of a LaNi₅–H model: $h$ = −8.5 kJ/mol, $w$ = −14 kJ/mol and $s$ = −54 J/(mol K), all per mole of H, with 6 sites per LaNi₅ formula unit. The standard pressure is 1 bar. The results below belong to this model.

The critical point lies at $T_c$ = 421 K and $p_c$ = 62.3 bar. The plateau pressure equals $p_0$ at $T_0$ = 287 K, and the leading Sieverts correction changes sign at $4T_c$ = 1680 K.

The table compares the solubility limit $t_\alpha$ from the full equation with three approximations: Sieverts' law $e^{-a/2}$, its two-term extension, and the near-critical form $\tfrac12[1-\sqrt{3\varepsilon}(1-\tfrac25\varepsilon)]$.

| $T$ (K) | $a$ | $p_{1/2}$ (bar) | Sieverts | two terms | near-critical | $t_\alpha$ | $t_s$ |
|---|---|---|---|---|---|---|---|
| 250 | 6.74 | 0.146 | 0.0345 | 0.0413 | 0.0378 | 0.0444 | 0.181 |
| 300 | 5.61 | 1.75 | 0.0604 | 0.0773 | 0.0891 | 0.0919 | 0.232 |
| 350 | 4.81 | 10.3 | 0.0902 | 0.121 | 0.168 | 0.169 | 0.295 |
| 400 | 4.21 | 39.2 | 0.122 | 0.170 | 0.311 | 0.311 | 0.388 |

In each row Sieverts' law lies below the two-term value, which in turn lies below $t_\alpha$. The two-term and near-critical forms give the same composition at $\tau$ = 0.630, or 265 K. At 250 K the two-term form is closer to $t_\alpha$, and at 300 K the near-critical form is closer.

At 300 K the dilute phase holds at most 0.552 H per formula unit in equilibrium, and the plateau spans 4.90 H per formula unit. The ratio $t_\alpha/e^{-a/2}$ is 1.52, which measures the departure from Sieverts' law at the phase boundary.

For a tolerance $\delta$ = 0.1, the leading-order criterion at 300 K gives $x_\delta$ = 0.0217 and $p_\delta$ = 0.226 bar. The full isotherm at this pressure gives a relative excess over Sieverts' law of 0.118. The leading correction at the phase boundary itself falls to $\delta$ when the model is cooled to 194 K.

The pressure scale is sensitive to the energies. At 300 K an increase of $h$ by 1 kJ/mol multiplies the plateau pressure by 2.23. The same increase of $w$ at fixed $h$ multiplies it by 1.49 and also lowers $T_c$ by 30.1 K.

The loading limit of the uniform dilute state at 300 K is 3.24 bar, and the unloading limit of the uniform dense state is 0.948 bar. Their ratio is 3.42.

Above the critical point, at 430 K, the response $dt/d\ln p$ at half filling is 5.94, larger than the Langmuir value $1/8$. The linear and cubic terms balance at $m_\times$ = 0.251, which corresponds to occupations of 0.374 and 0.626.

### 9. Summary of regimes

| Regime | Leading law | Leading correction |
|---|---|---|
| $t\to0$ | $t=x$ | $(a-1)x^2$ |
| $t\to1$ | $1-t=z$ | $(a-1)z^2$ |
| $a\to0$, fixed $x$ | $t=\theta$ | $a\theta^2(1-\theta)$ |
| $a\to\infty$, phase boundary | $t_\alpha=e^{-a/2}$ | $(a-1)e^{-a}$ |
| $b\to\infty$, fixed $\lambda$ | $t=\lambda$ | $-b^{-1}\ln[\lambda/(1-\lambda)]$ |
| $\tau\to1$ from below, phase boundary | $m_b=\sqrt{3\varepsilon}$ | $-\tfrac25\varepsilon\sqrt{3\varepsilon}$ |
| $\tau=1$, $p\to p_c$ | $m=q$ | $-q^3/5$ |